\section*{Limits and scaling of factorised CCSD for a LiH supercell}

\paragraph{Conventions.}
I take a closed-shell determinant with $o$ occupied and $v$ virtual spatial orbitals, a spin-free Hamiltonian and dense tensors. Labels $i,j,m,n$ are occupied and $a,b,e,f$ virtual. Repeated labels are summed, and $P(ij)g_{ij}=g_{ij}-g_{ji}$. Cost means multiply-adds per iteration, a pure number, so dimensional analysis is index counting: each distinct label brings a factor $o$ or $v$. A cost of degree $d$ is $o^d$ times a function of $x=v/o$.

\paragraph{Factorisation.}
I start in spin orbitals and absorb the singles into the two-body operator $e^{-T_1}He^{T_1}$. Its integrals $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$ follow from $a\to a-t_m^a m$ in bras and $i\to i+t_i^e e$ in kets; $f_{pq}$ is its Fock matrix. With $T_2=\frac14t_{ij}^{ab}a^\dagger b^\dagger ji$, Wick's theorem gives the quadratic part of the doubles equation:
\begin{equation}
\begin{split}
\langle mn\|ef\rangle\Big[&\tfrac14t_{ij}^{ef}t_{mn}^{ab}+\tfrac12P(ij)P(ab)t_{im}^{ae}t_{jn}^{bf}\\
&-\tfrac12P(ab)t_{ij}^{ae}t_{mn}^{bf}-\tfrac12P(ij)t_{im}^{ab}t_{jn}^{ef}\Big].
\end{split}
\end{equation}
Each term has eight labels, hence a naive cost of order $o^4v^4$. I contract the integral with one amplitude first and attach the linear terms:
\begin{align}
F_{ae}&=f_{ae}-\tfrac12\langle mn\|ef\rangle t_{mn}^{af},\\
F_{mi}&=f_{mi}+\tfrac12\langle mn\|ef\rangle t_{in}^{ef},\\
W_{mnij}&=\langle mn\|ij\rangle+\tfrac12\langle mn\|ef\rangle t_{ij}^{ef},\\
W_{mbej}&=\langle mb\|ej\rangle+\tfrac12\langle mn\|ef\rangle t_{jn}^{bf}.
\end{align}
The singles and doubles equations become
\begin{align}
0={}&f_{ai}+f_{me}t_{im}^{ae}+\tfrac12\langle am\|ef\rangle t_{im}^{ef}-\tfrac12\langle mn\|ie\rangle t_{mn}^{ae},\\
0={}&\langle ab\|ij\rangle+P(ab)t_{ij}^{ae}F_{be}-P(ij)t_{im}^{ab}F_{mj}+\tfrac12t_{mn}^{ab}W_{mnij}\nonumber\\
&+P(ij)P(ab)t_{im}^{ae}W_{mbej}+\tfrac12\langle ab\|ef\rangle t_{ij}^{ef}.
\end{align}
Building or applying an intermediate costs of order $o^2v^3$ for $F_{ae}$, $o^3v^2$ for $F_{mi}$, $o^4v^2$ for $W_{mnij}$ (hole ladder) and $o^3v^3$ for $W_{mbej}$ (rings). The last term, the particle ladder, costs $o^2v^4$.

\paragraph{Closed-shell prefactors.}
In spatial orbitals, with opposite-spin amplitudes $t_{ij}^{ef}=t_{ji}^{fe}$, the particle ladder is $L_{ij}^{ab}=\langle ab|ef\rangle t_{ij}^{ef}$. The singles transformation preserves $\langle ab|ef\rangle=\langle ba|fe\rangle$. I define
\begin{equation}
t^\pm=\frac{t_{ij}^{ef}\pm t_{ij}^{fe}}{2},\quad
V^\pm=\frac{\langle ab|ef\rangle\pm\langle ab|fe\rangle}{1+\delta_{ef}},\quad
L^\pm=\sum_{e\ge f}V^\pm t^\pm .
\end{equation}
Then $L_{ij}^{ab}=L^++L^-$ and $L_{ij}^{ba}=L^+-L^-$. Since $L^+$ is symmetric and $L^-$ antisymmetric in both $ij$ and $ab$, I need $o_\pm=o(o\pm1)/2$ and $v_\pm=v(v\pm1)/2$ pairs, at a cost
\begin{equation}
o_+v_+^2+o_-v_-^2=\frac{o^2v^4}{4}\left(1+\frac{2}{ov}+\frac1{v^2}\right).
\end{equation}
The terms of degree five cancel. Both hole-ladder products pack in the same way with $o$ and $v$ interchanged. For the rings, particle--hole pairs couple to a singlet and three equivalent triplet components. Building and applying $W_{mbej}$ in the two distinct channels takes four products of $ov\times ov$ matrices. The cost of degree six is therefore
\begin{equation}
C_6=\tfrac14o^2v^4+4o^3v^3+\tfrac12o^4v^2=\tfrac14o^6x^2(x^2+16x+2).
\end{equation}

\paragraph{Limits in $x$.}
Let $G=o^4v^4/C_6$ be the gain over one loop through eight spatial labels. Expanding to first order,
\begin{align}
x\gg16:&\quad C_6\simeq\tfrac14o^2v^4(1+16/x),& G&\simeq4o^2(1-16/x),\\
x\ll\tfrac18:&\quad C_6\simeq\tfrac12o^4v^2(1+8x),& G&\simeq2v^2(1-8x).
\end{align}
The rings are the largest term for $1/8<x<16$. The particle ladder exceeds the other two together when $x^2>16x+2$, that is, above $x_+=\sqrt{66}+8=16.1$. The hole ladder does so when $2>x^2+16x$, below $x_-=\sqrt{66}-8=0.124$. Packing the particle ladder lowers the cost of degree six by the factor
\begin{equation}
S=\frac{4x^2+16x+2}{x^2+16x+2},
\end{equation}
which behaves as $4-48/x$ at large $x$ and $1+3x^2/2$ at small $x$.

\paragraph{Limits in size.}
The four index transformations by the singles, done without symmetry, cost $ov(o+v)^3$ each. After spin summation, the $F$ terms and the singles equation add three contractions of cost $o^2v^3$ and three of cost $o^3v^2$. Thus
\begin{equation}
C_5=4ov(o+v)^3+3o^2v^2(o+v),
\end{equation}
\begin{equation}
\frac{C_5}{C_6}=\frac{o_*}{o},\qquad o_*=\frac{4(1+x)(4x^2+11x+4)}{x(x^2+16x+2)}.
\end{equation}
The crossover lies at $o_*\simeq16-196/x$ for large $x$, and at $v_*=xo_*\simeq8-34x$ for small $x$. I drop degrees four and lower and define $C=C_6+C_5$. At fixed $x$,
\begin{equation}
\frac{d\ln C}{d\ln o}=6-\frac{o_*}{o+o_*},
\end{equation}
which is $5+o/o_*$ for $o\ll o_*$ and $6-o_*/o$ for $o\gg o_*$, to first order.

\paragraph{LiH supercell.}
I correlate all four electrons in each of $N$ primitive cells and keep $\nu$ virtual bands per cell. Then $o=2N$, $v=\nu N$ and $x=\nu/2$, so the shares within $C_6$ are independent of $N$. Because $x\ge1/2>x_-$, the hole-ladder regime is out of reach. The particle ladder takes more than half of $C_6$ for $\nu>32.2$.

For a model with an assumed $\nu=40$, the particle ladder takes $55.4$\%, the rings $44.3$\% and the hole ladder $0.28$\% of $C_6$. Packing gains $S=2.66$, and $C_6$ overtakes $C_5$ at $N=o_*/2=5.3$. With an assumed rate of $1.0 \times 10^{13}$ multiply-adds per second, the model gives these costs and times for $C$:
\begin{center}
\begin{tabular}{rrrrrrr}
$N$ & $o$ & $v$ & $C_6$ & $C_5/C_6$ & $G$ & time (s)\\
\hline
$8$ & $16$ & $320$ & $1.21 \times 10^{12}$ & $0.663$ & $567$ & $0.201$\\
$27$ & $54$ & $1080$ & $1.79 \times 10^{15}$ & $0.196$ & $6460$ & $214$\\
$64$ & $128$ & $2560$ & $3.18 \times 10^{17}$ & $0.0829$ & $3.63 \times 10^{4}$ & $3.44 \times 10^{4}$
\end{tabular}
\end{center}

These counts use no translational symmetry. With Bloch orbitals, conservation of crystal momentum splits each pair matrix into $N$ blocks whose dimensions are smaller by a factor $N$, to leading order. The leading cost becomes $NC_6/N^3=C_6/N^2\propto N^4$ complex multiply-adds, with the crossovers $x_\pm$ unchanged.